# Chapman layer of photoabsorption

When light enters an atmosphere from above, the local rate of photoabsorption is proportional to the product of absorber density and photon flux. In the model below, the density falls with height and the flux rises with height, and their product has a single maximum. This page derives the profile of the rate, the position of the maximum and its height, and applies them to a model of N$_2$ absorbing extreme-ultraviolet (EUV) light on Titan.

## Premises and conventions

1. **Geometry.** The atmosphere is plane and horizontally uniform. The height $z$ is counted upward. The exponential density profile derived below holds from a base $z_b$ up to $z\to\infty$.
2. **Gas.** There is one absorbing gas, ideal, at rest and in hydrostatic balance. Its temperature $T$, molecular mass $m$ and the gravitational acceleration $g$ do not depend on height.
3. **Light.** The light is monochromatic and arrives as a parallel beam, travelling in straight lines at the zenith angle $\chi$, with $0\le\chi<\pi/2$. The angle is measured from the vertical, so $\chi=0$ is an overhead source.
4. **Absorption.** Each molecule has the same absorption cross-section $\sigma$. Photons are removed by absorption alone, and no photons are added to the beam. Absorption leaves the density profile unchanged.
5. **Yield.** Each absorbed photon causes on average $\eta$ events of the kind being counted, for example ionisations. The yield $\eta$ is constant.
6. **Depth.** The base lies low enough that $\sigma n(z_b)H>1$, where $n$ is the number density and $H$ is the scale height defined in step 1.

| Symbol | Meaning |
|---|---|
| $F$ | photon flux above the atmosphere, per unit area perpendicular to the beam |
| $\Phi(z)$ | photon flux at height $z$, per unit area perpendicular to the beam |
| $\tau(z)$ | slant optical depth, measured along the beam from outside down to $z$ |
| $q(z)$ | number of events per unit volume and unit time |

## Step 1: density profile

Hydrostatic balance and the ideal gas law read

$$\frac{dp}{dz}=-m g n,\qquad p=n k_B T .$$

Since $T$ is constant, inserting the second relation into the first gives

$$\frac{dn}{dz}=-\frac{n}{H},\qquad H=\frac{k_BT}{mg}.$$

Since $H$ is constant too, integration from a reference height $z_r$ with density $n_r$ yields

$$n(z)=n_r\,e^{-(z-z_r)/H}.$$

The number of molecules above height $z$, per unit horizontal area, follows by integration:

$$\int_z^\infty n(z')\,dz'=H\,n(z).$$

The column above any level therefore equals the local density times one scale height.

## Step 2: attenuation of the beam

Let $s$ be the path length along the beam, counted in the direction of travel. The Beer–Lambert law for absorption without scattering or emission is

$$\frac{d\Phi}{ds}=-\sigma n\Phi .$$

The beam travels downward at the angle $\chi$ to the vertical, so $dz=-\cos\chi\,ds$. Replacing $ds$ turns the law into

$$\frac{d\Phi}{dz}=\sigma n\Phi\sec\chi .$$

The sign is positive because the flux grows with height. Dividing by $\Phi$ and integrating from $z$ to infinity, where $\Phi=F$, gives

$$\ln\frac{F}{\Phi(z)}=\sigma\sec\chi\int_z^\infty n(z')\,dz'=\sigma n(z)H\sec\chi .$$

The right-hand side is the slant optical depth, so

$$\Phi(z)=F e^{-\tau(z)},\qquad \tau(z)=\sigma n(z)H\sec\chi .$$

## Step 3: rate per unit volume

Take a horizontal slab of area $A$ between $z$ and $z+dz$. Perpendicular to the beam, this area has the projection $A\cos\chi$. Per unit time, $A\cos\chi\,\Phi(z+dz)$ photons enter through the top and $A\cos\chi\,\Phi(z)$ leave through the bottom. Horizontal uniformity makes the gains and losses through the sides cancel. The number absorbed per unit volume and time is the difference divided by $A\,dz$:

$$\cos\chi\,\frac{d\Phi}{dz}=\cos\chi\,\sigma n\Phi\sec\chi=\sigma n\Phi .$$

The projection factor $\cos\chi$ cancels the path factor $\sec\chi$. Multiplication by the yield gives

$$q(z)=\eta\,\sigma\,n(z)\,\Phi(z)=\eta\,\sigma\,n(z)\,F\,e^{-\tau(z)} .$$

In the language of kinetics, $J=\sigma\Phi$ is the first-order rate constant for photoabsorption by one molecule, and $q=\eta J n$ is the source term that enters the balance equation of a product formed once per counted event.

## Step 4: the Chapman function

Choose as origin the height $z_0$ at which the *vertical* optical depth equals one:

$$\sigma n(z_0)H=1 .$$

The density decreases strictly with height and tends to zero, and premise 6 states that $\sigma nH$ exceeds one at the base. Hence there is one such height, and it lies above $z_b$. Solving the condition with the profile of step 1 gives

$$z_0=z_r+H\ln(\sigma n_rH).$$

Now define the reduced height

$$y=\frac{z-z_0}{H}.$$

The density becomes $n=n(z_0)e^{-y}=e^{-y}/(\sigma H)$, and therefore

$$\sigma n=\frac{e^{-y}}{H},\qquad \tau=\sec\chi\,e^{-y}.$$

Inserting both into the rate of step 3 gives

$$q=\frac{\eta F}{H}\,\exp\!\left(-y-\sec\chi\,e^{-y}\right).$$

Taking out a factor $1/e$ and compensating for it in the exponent produces the Chapman function:

$$\boxed{\,q=q_0\exp\!\left(1-y-\sec\chi\,e^{-y}\right),\qquad q_0=\frac{\eta F}{eH}\,}$$

At $\chi=0$ and $y=0$ the exponent vanishes, so $q_0$ is the rate at $z_0$ under an overhead source.

## Step 5: position and height of the peak

The logarithm has its maximum where $q$ has its maximum, since $q>0$. Its derivatives are

$$\frac{d\ln q}{dy}=-1+\sec\chi\,e^{-y},\qquad \frac{d^2\ln q}{dy^2}=-\sec\chi\,e^{-y}<0 .$$

The second derivative is negative at every height, so a zero of the first derivative is the single global maximum. The zero lies at $\sec\chi\,e^{-y}=1$, that is, at

$$\boxed{\,y_m=\ln\sec\chi,\qquad z_m=z_0+H\ln\sec\chi\,}$$

The left-hand side of the condition $\sec\chi\,e^{-y}=1$ is the slant optical depth. The peak therefore lies where $\tau=1$, and the flux there has dropped to $F/e$. Because $\sec\chi\ge1$, the peak lies at or above $z_0$, hence above the base.

Inserting $y_m$ into the Chapman function gives the peak rate:

$$\boxed{\,q_m=q_0\exp(1-\ln\sec\chi-1)=q_0\cos\chi\,}$$

As the source moves away from the zenith, the layer rises and its peak rate falls.

Three further consequences can be read off:

- The cross-section does not occur in $q_m$. Multiplying $\sigma$ by a factor $a$, with the premises still fulfilled, shifts $z_0$ and $z_m$ by $H\ln a$ and leaves the peak rate unchanged.
- The flux $F$ does not occur in $z_m$. A stronger source raises the rate in proportion at each height without moving the layer.
- The rate constant at the peak is $J_m=\sigma F/e$ for every zenith angle. The factor $\cos\chi$ in $q_m$ thus comes from the density at the peak, $n(z_m)=\cos\chi/(\sigma H)$.

## Step 6: shape of the layer

Measure the height from the peak by $u=y-\ln\sec\chi=(z-z_m)/H$. Then $\sec\chi\,e^{-y}=e^{-u}$, and the rate becomes

$$\frac{q}{q_m}=\exp\!\left(1-u-e^{-u}\right).$$

The angle has dropped out, so the layers for all zenith angles have one common shape. They differ in position and height alone.

**Far above the peak.** For $u\to\infty$ the term $e^{-u}$ tends to zero, and $q/q_m$ approaches $e^{1-u}$. The rate then follows the density, because the beam is still almost unattenuated.

**Below the peak.** The logarithmic slope is $d\ln q/du=e^{-u}-1$. For $u\to-\infty$ it grows without bound, so the rate is cut off faster than any simple exponential.

**Half-maximum points.** Setting $q/q_m=1/2$ gives

$$u+e^{-u}=1+\ln 2 .$$

The left-hand side falls for $u<0$, has its minimum 1 at $u=0$, rises for $u>0$, and tends to infinity on both sides. There are thus two solutions, $u_-=-0.985$ and $u_+=1.46$. If the base lies below the lower half-maximum point, the full width at half maximum is $(u_+-u_-)H$, or 2.45 scale heights.

**Asymmetry.** At equal distances $a>0$ (in units of $H$) below and above the peak, the values of $u+e^{-u}$ differ by

$$\left(-a+e^{a}\right)-\left(a+e^{-a}\right)=2(\sinh a-a)>0 .$$

The rate is consequently smaller below the peak than at the same distance above it.

## Step 7: check by counting photons

Step 3 showed that $q=\eta\cos\chi\,d\Phi/dz$. Integration over height gives the number of events per unit horizontal area and time:

$$\int_{z_b}^{\infty}q\,dz=\eta\cos\chi\,[F-\Phi(z_b)]=\eta F\cos\chi\left(1-e^{-\tau(z_b)}\right).$$

Here $F\cos\chi$ is the number of photons arriving per unit horizontal area and time, and the bracket is the fraction absorbed above the base. When $\tau(z_b)\to\infty$, the integral tends to $\eta F\cos\chi=eH\,q_m$. A uniform layer with the peak rate and the thickness $eH$ would produce the same total.

## Numerical illustration: N$_2$ and EUV light on Titan

Consider a plane, isothermal model atmosphere of pure N$_2$ for Titan, with molecular mass 28 amu. The zenith angle is set to 60°. All other inputs are assumed parameters of the model, and the results belong to this model:

| Assumed parameter | Value |
|---|---|
| temperature $T$ | 150 K |
| gravitational acceleration $g$ | 0.7 m/s² |
| cross-section $\sigma$ | 2 × 10⁻¹⁷ cm² |
| photon flux $F$ | 10⁸ cm⁻² s⁻¹ |
| ionisations per absorbed photon $\eta$ | 1 |
| reference height $z_r$ | 1000 km |
| density $n_r$ at $z_r$ | 5 × 10⁹ cm⁻³ |
| base $z_b$ | 700 km |

**Scale height.** The formula of step 1 gives $H=k_BT/(mg)=63.6$ km.

**Base.** The vertical optical depth at the base is $\sigma n(z_b)H=71.0$. It exceeds one, so premise 6 is fulfilled.

**Reference level.** The density at unit vertical optical depth is $n(z_0)=1/(\sigma H)=7.86 \times 10^{9}$ cm⁻³. It is reached at $z_0=z_r+H\ln(\sigma n_rH)=971.2$ km.

**Peak.** The slanting beam lifts the peak by $H\ln\sec\chi=44.1$ km. With $q_0=\eta F/(eH)=5.78$ cm⁻³ s⁻¹, the layer has these properties:

| Quantity | Formula | Value |
|---|---|---|
| peak height | $z_0+H\ln\sec\chi$ | 1015.3 km |
| peak ionisation rate | $q_0\cos\chi$ | 2.89 cm⁻³ s⁻¹ |
| rate constant at the peak | $\sigma F/e$ | 7.36 × 10⁻¹⁰ s⁻¹ |
| lower half-maximum height | $z_m+u_-H$ | 952.7 km |
| upper half-maximum height | $z_m+u_+H$ | 1108.3 km |
| ionisations per horizontal area and time | $\eta F\cos\chi\,(1-e^{-\tau(z_b)})$ | 5.00 × 10⁷ cm⁻² s⁻¹ |

With an overhead source, the same model would have its peak at $z_0$ and the peak rate $q_0$.